# Mean electrostatic potential of a crystal of neutral units, part 2

What is the mean electrostatic potential $\langle\phi\rangle$ of a crystal built from neutral units? Hartree atomic units are used, with electrons counted negative, $\nabla^2\phi=-4\pi\rho$, and potentials in Ha/e. A unit has charge density $\rho_u$, potential $v(\mathbf r)=\int\rho_u(\mathbf s)\,|\mathbf r-\mathbf s|^{-1}d^3s$ and second moment $M_2=\int r^2\rho_u\,d^3r$. Units sit on lattice points $\mathbf R$ with cell volume $V$, and $\phi(\mathbf r)=\sum_{\mathbf R}v(\mathbf r-\mathbf R)$. Unfolding turns the cell average of this sum into an integral of $v$ over all space. For neutral spherical units with finite $\int r^2|\rho_u|\,d^3r$,

$$\langle\phi\rangle=-\frac{2\pi}{3V}M_2, \tag{1}$$

$$v(r)=\int_r^\infty 4\pi s^2\rho_u(s)\left(\frac1s-\frac1r\right)ds. \tag{2}$$

With several such units $\alpha$ per cell, $V_{\rm cell}$ replaces $V$ and $\sum_\alpha M_{2,\alpha}$ replaces $M_2$.

Fourier transforms are $\tilde f(\mathbf q)=\int f\,e^{-i\mathbf q\cdot\mathbf r}d^3r$. For a neutral spherical unit $\tilde\rho_u(q)=-\int\rho_u\,[1-j_0(qr)]\,d^3r$, with $j_0(x)=\sin x/x$.

The zero-mean (Ewald) potential of a charge $Z$ at $\boldsymbol\tau$ with uniform background, for any splitting parameter $\eta$, is

$$\phi_{\rm E}(\mathbf r)=Z\sum_{\mathbf R}\frac{{\rm erfc}(\eta|\mathbf r-\boldsymbol\tau-\mathbf R|)}{|\mathbf r-\boldsymbol\tau-\mathbf R|}+\frac{4\pi Z}{V}\sum_{\mathbf G\ne0}\frac{e^{-G^2/4\eta^2}}{G^2}\cos\mathbf G\cdot(\mathbf r-\boldsymbol\tau)-\frac{\pi Z}{\eta^2V}. \tag{7}$$

Contributions of several charges add. The test has $Z=1$ on a simple cubic lattice, $a=8$ bohr, $V=512$ bohr³; "raw" omits the last term. Under this convention, replacing one spherical ion model by another shifts the potential outside the cores by $+(2\pi/3V)\Delta M_2$.

A spherical addition $\delta\rho$, with potential $\delta v$ and moment $\delta M_2=-6A$, leaves the bulk density unchanged:

$$\delta\tilde\rho(q)=Aq^2\left(1-\frac{q^2}{q_c^2}\right)^{8}\ (q<q_c),\qquad \delta\tilde\rho(q)=0\ (q\ge q_c),\qquad q_c\le G_{\min}. \tag{8}$$

Here $G_{\min}$ is the shortest non-zero $|\mathbf G|$. With $k=q_cr$ and $g_m(k)=j_m(k)/k^m$,

$$\delta v(r)=\frac{4\pi A\,q_c^3}{2\pi^2}I_8(k)=C\,g_9(k),\qquad C=\frac{2Aq_c^3}{\pi}\,2^8\,8!\,, \tag{10}$$

$$\delta\rho(r)=-\frac{\nabla^2\delta v}{4\pi}=\frac{Cq_c^2}{4\pi}\left[3g_{10}(k)-k^2g_{11}(k)\right], \tag{11}$$

$$\sum_{\mathbf R}\delta\rho(\mathbf r-\mathbf R)=0,\qquad\sum_{\mathbf R}\delta v(\mathbf r-\mathbf R)=\frac{4\pi A}{V}=-\frac{2\pi}{3V}\delta M_2\quad\text{for every }\mathbf r. \tag{12}$$

For $q_c>G_{\min}$ the first sum becomes $V^{-1}\sum_{0<G<q_c}\delta\tilde\rho(G)\cos\mathbf G\cdot\mathbf r$.

At a surface with outward normal $z$, plane spacing $c$ and area $S$ per unit, the added charge has planar average $\sigma(z)$ and dipole per area $p=\int z\sigma\,dz$:

$$p=\frac{\delta M_2}{6V}=-\frac AV. \tag{14}$$

It shifts the interior relative to vacuum by $-4\pi p$. A bar, as in $\bar\phi$, denotes an average over $x,y$.

## 7. Units that are not spherical

Let the unit be of arbitrary shape but confined to a region small compared with the sample, with moments $Q_0=\int\rho_u\,d^3s$, $P_i=\int s_i\rho_u\,d^3s$ and $Q_{ij}=\int s_is_j\rho_u\,d^3s$, so that ${\rm Tr}\,Q=M_2$. Repeated indices are summed. Take a finite set of lattice points and a cell that are both symmetric under inversion, and let $\Omega$ be the union of the cells, of linear size $L$. For a finite sum the unfolding needs no convergence argument. The average over the central cell is

$$\langle\phi\rangle=\frac1V\int_\Omega v\,d^3r=\frac1V\int\rho_u(\mathbf s)\,U(\mathbf s)\,d^3s,\qquad U(\mathbf s)=\int_\Omega\frac{d^3r}{|\mathbf r-\mathbf s|}, \tag{16}$$

after inserting the definition of $v$. $U$ is the potential of the sample filled with unit charge density, so $\nabla^2U=-4\pi$ inside. Under scaling of the sample at fixed shape, $U(\mathbf s)=L^2u(\mathbf s/L)$, and the $n$th derivative scales as $L^{2-n}$. Expanding about the centre,

$$V\langle\phi\rangle=Q_0U(0)+P_i\,\partial_iU(0)+\tfrac12Q_{ij}\,\partial_i\partial_jU(0)+\dots$$

$U$ is even, so odd derivatives vanish at the centre and the first omitted term is of fourth order, $O(L^{-2})$. Define the shape tensor $N_{ij}=-\partial_i\partial_jU(0)/4\pi$, which is independent of $L$ and has ${\rm Tr}\,N=1$. The cases are:

- If $Q_0\ne0$, the average diverges as $L^2$.
- If $Q_0=0$ but $\mathbf P\neq0$, the dipole term vanishes at the centre, but for a cell at $\mathbf x$ the region in (16) is $\Omega$ shifted by $\mathbf x$, so $U(\mathbf s)$ is replaced by $U(\mathbf s-\mathbf x)$. The gradient of the even function $U$ is odd, and the term becomes $-P_i\,\partial_iU(\mathbf x)/V\approx+4\pi P_iN_{ij}x_j/V$ near the centre. At fixed sample shape with $P_iN_{ij}\ne0$ this is a macroscopic field, and there is no single mean potential. The field near the centre is small when $P_iN_{ij}$ is small, as for $\mathbf P$ in the plane of a thin slab.
- If $Q_0=0$ and $\mathbf P=0$, then $Q_{ij}$ is independent of the origin (a shift changes it only by terms proportional to $\mathbf P$ and $Q_0$), and

$$\langle\phi\rangle=-\frac{2\pi}{V}Q_{ij}N_{ij}+O(L^{-2}). \tag{17}$$

If $Q_{ij}=M_2\delta_{ij}/3$, the trace condition turns (17) into (1) for every sample shape. Sphericity is therefore sufficient but not necessary: neutrality, zero dipole and an isotropic $Q_{ij}$ are what is required, and cubic point symmetry of the unit supplies the last two. If $Q_{ij}$ has a traceless part, the far field $\tfrac12Q_{ij}\partial_i\partial_j(1/r)$ falls as $r^{-3}$, $\int|v|\,d^3r$ diverges logarithmically, the sum of section 2 is only conditionally convergent, and the result depends on the shape. It also depends on the position in the sample wherever the second derivatives of $U$ vary; (17) refers to the centre. For a sphere $U=2\pi(L^2-s^2/3)$, which has the required Laplacian $-4\pi$ and central value $\int_0^L4\pi r\,dr$, so $N=\delta_{ij}/3$ everywhere and (1) holds for any $Q_{ij}$. In Fourier space the same failure appears as a direction-dependent limit: expanding $e^{-i\mathbf q\cdot\mathbf s}$ to second order gives $\tilde\rho_u=-\tfrac12q_iq_jQ_{ij}$ and $4\pi\tilde\rho_u/q^2\to-2\pi\,\hat q_i\hat q_jQ_{ij}$.

**Shape tensor of a box.** For half-lengths $\alpha,\beta,\gamma$ along $x,y,z$, mirror symmetry makes $N$ diagonal. Since $\partial/\partial s_z=-\partial/\partial z$ on the kernel, the divergence theorem gives $\partial_zU=-\int_{\rm top}dS/|\mathbf r-\mathbf s|+\int_{\rm bottom}dS/|\mathbf r-\mathbf s|$. A second derivative, with $\partial_{s_z}|\mathbf r-\mathbf s|^{-1}=(z-s_z)/|\mathbf r-\mathbf s|^3$ and $z=\pm\gamma$ on the two faces, gives $\partial_z^2U(0)=-2\omega$, where $\omega=\int_{\rm face}\gamma\,dS/r^3$ is the solid angle of one face. The $y$ integral is $\int_0^\beta(w^2+y^2)^{-3/2}dy=\beta/(w^2\sqrt{w^2+\beta^2})$ with $w^2=x^2+\gamma^2$, so with $D=\sqrt{x^2+\beta^2+\gamma^2}$,

$$\omega=4\int_0^\alpha\frac{\beta\gamma\,dx}{(x^2+\gamma^2)D}.$$

The antiderivative is $\arctan f$ with $f=\beta x/(\gamma D)$. Indeed $f'=\beta(D^2-x^2)/(\gamma D^3)=\beta(\beta^2+\gamma^2)/(\gamma D^3)$ and $1+f^2=(\gamma^2D^2+\beta^2x^2)/(\gamma^2D^2)=(\beta^2+\gamma^2)(x^2+\gamma^2)/(\gamma^2D^2)$, and their ratio is the integrand. Then $N_{zz}=2\omega/4\pi$, and because the argument of the arctangent is unchanged by scaling, full edge lengths can be used:

$$N_{zz}=\frac2\pi\arctan\frac{L_xL_y}{L_z\sqrt{L_x^2+L_y^2+L_z^2}}. \tag{18}$$

A cube gives $(2/\pi)\arctan(1/\sqrt3)=1/3$, a thin slab normal to $z$ gives 1, and a needle along $z$ gives 0.

**How a cluster sum measures the mean.** For neutral units with $\mathbf P=0$, the difference $\Delta(\mathbf r)=\phi_{\rm cluster}-\phi_{\rm E}$ is harmonic in the interior, where both potentials have the same sources. Translating $\mathbf r$ by a lattice vector changes $\phi_{\rm cluster}$ only through $O(L^2)$ boundary units, each contributing $O(L^{-3})$, so $\Delta$ becomes periodic as $L\to\infty$. A periodic harmonic function is a constant, and since $\phi_{\rm E}$ has zero mean, that constant is $\langle\phi\rangle$. One probe point suffices. The program extrapolates two cluster sizes in $1/L^2$, the order of the correction in (17).

**CsCl-type lattice.** Charges $+1$ sit on a simple cubic lattice and charges $-1$ at the cube centres. One unit is a cation with $-1/8$ at each of the eight neighbours $\mathbf t=(a/2)(\pm1,\pm1,\pm1)$; every anion site is shared by eight units and receives $-1$. Then $Q_{ij}=-\tfrac18\sum t_it_j=-(a^2/4)\delta_{ij}$, the off-diagonal terms cancelling between sign choices, so $M_2=-3a^2/4$ and $\langle\phi\rangle=+\pi/(2a)$. The anion-centred unit has all signs reversed, builds the same infinite crystal, and gives $-\pi/(2a)$.

The planar average of a (001) slab of cation units shows the surface origin. Its outermost plane carries $4\times(-1/8)=-1/2$ per area $a^2$. Coming from the vacuum at $\bar\phi=0$, this sheet changes the slope by $-4\pi\cdot(-1/2a^2)=+2\pi/a^2$, so $\bar\phi$ rises to $\pi/a$ over the distance $a/2$. The cation sheet changes the slope by $-4\pi/a^2$, and $\bar\phi$ falls back to zero at the next anion plane. The sawtooth between 0 and $\pi/a$ has mean $\pi/(2a)$. With anion units the outer sheets are half cation planes and the sawtooth runs between 0 and $-\pi/a$.

For the model value $a=8$ bohr, $M_2=\mp48$ e bohr² and (1) gives $\pm2\pi\cdot48/(3\cdot512)=\pm0.19635$ Ha/e, or $\pm5.343$ V. Cubic clusters give $+0.19635$ and $-0.19635$ Ha/e, and a $1\times1\times3$ box of cation units gives 0.19635 Ha/e, so the shape does not matter here. The two terminations differ by about 10.7 V.

**Linear unit.** Charges $+2$ at the lattice point and $-1$ at $\pm d\,\hat z$ have the single non-zero moment $Q_{zz}=-2d^2$, so (17) gives $4\pi d^2N_{zz}/V$. For $d=2$ bohr, $Q_{zz}=-8$ e bohr² and the prefactor is $16\pi/512=0.09817$ Ha/e.

| Box | $N_{zz}$ from (18) | (17), Ha/e | cluster, Ha/e |
|---|---|---|---|
| $1\times1\times1$ | 0.33333 | 0.03272 | 0.03272 |
| $1\times1\times3$ | 0.06377 | 0.00626 | 0.00626 |
| $3\times3\times1$ | 0.71287 | 0.06999 | 0.06999 |

The unit and the bulk crystal are the same in all three rows. Equation (1), applied outside its conditions, would give the first row for every shape.

## 8. Worked example: superposed magnesium atoms

The unit is a free Mg atom at the restricted Hartree–Fock level in the cc-pVTZ basis, with energy $-199.613347$ Ha. Its shells are closed, so its density is spherical; the program tests this by comparing $v$ along two directions. The atoms are placed on a model fcc lattice with $a=8.5$ bohr, a round value picked to come near the volume per atom of the metal, which is about 157 bohr³. Real magnesium is not fcc, but (1) depends on the lattice only through $V$. The crystal density is a plain superposition without self-consistency.

**Formula.** The nucleus at the origin does not contribute to $M_2$, so with the density matrix $D_{\mu\nu}$ in the basis $\chi_\mu$,

$$M_2=-\sum_{\mu\nu}D_{\mu\nu}\langle\chi_\nu|r^2|\chi_\mu\rangle=-29.6021\ \text{e bohr}^2,\qquad V=\frac{8.5^3}{4}=153.5312\ \text{bohr}^3,$$

$$\langle\phi\rangle=\frac{2\pi\cdot29.6021}{3\cdot153.5312}=\frac{185.995}{460.594}=0.40382\ \text{Ha/e}.$$

This is 10.988 V for the model as defined, basis included. The last digits belong to cc-pVTZ: near the Hartree–Fock basis limit $M_2\approx-29.61$ e bohr², which gives 0.4040 Ha/e or 10.99 V. As a statement about magnesium it is rough, 10 to 11 V: a volume of 157 bohr³ alone lowers it to 10.7 V, and the Hartree–Fock $M_2$ leaves out electron correlation, which at the CCSD level reduces $|M_2|$ by 3 to 4 % and brings the value at that volume to about 10.3 V. The rearrangement of charge in the self-consistent metal is not included. It refers to a crystal terminated by free-atom densities.

**Direct route.** The potential $v(r)=12/r-\sum D_{\mu\nu}\langle\chi_\nu|\,|\mathbf r-\mathbf r'|^{-1}|\chi_\mu\rangle$ is tabulated from Coulomb integrals, summed over the lattice, and integrated over the Wigner–Seitz cell, without use of the $r^2$ integrals or of unfolding. The cell is a rhombic dodecahedron, and its twelve pyramids with apex at the nucleus are equivalent under the cubic point group. One face is $\mathbf c+s\,\mathbf e_1+u\,\mathbf e_2$ with $0\le s,u\le1$, $\mathbf c=a(\tfrac12,0,0)$, $\mathbf e_1=\tfrac a4(-1,1,1)$ and $\mathbf e_2=\tfrac a4(-1,1,-1)$. The map $\mathbf r=t(\mathbf c+s\mathbf e_1+u\mathbf e_2)$ has Jacobian $t^2|\mathbf c\cdot(\mathbf e_1\times\mathbf e_2)|=t^2a^3/16$, since $\mathbf e_1\times\mathbf e_2=-\tfrac{a^2}{8}(1,1,0)$. The volume check is $12\cdot\tfrac13\cdot a^3/16=a^3/4$. The factor $t^2$ cancels the nuclear $1/r$ singularity, and the substitution $t=x^2$, $t^2dt=2x^5dx$, concentrates the Gauss points in the core. The result is 0.403816 Ha/e, equal to the formula value 0.403816 Ha/e in all six printed digits.

**Second decomposition.** The reciprocal lattice of fcc has shortest vectors $(2\pi/a)(\pm1,\pm1,\pm1)$, so $q_c=G_{\min}=2\pi\sqrt3/8.5=1.280329$ bohr⁻¹. Choosing $A=M_2/6=-4.9337$ e bohr² makes $\delta M_2=-6A$ cancel $M_2$; radial quadrature of (11) gives $\delta M_2=29.6021$ e bohr². The added density at the centre of a unit is $-1.9366\times10^{-3}$ e/bohr³. The program tests (11) against the inverse transform of (8), and (10) against the shell formula applied to (11).

The real-space lattice sum of $\delta\rho$, evaluated at an atom, at the two interstitial sites and at a general point, is at most $2.5\times10^{-11}$ e/bohr³ in magnitude, about $10^{-8}$ of the central density of one unit. That this remainder is the truncation error of the sum is expected from the $r^{-10}$ tail but is not tested separately. With $q_c=1.5\,G_{\min}$ the largest value is $4.144\times10^{-3}$ e/bohr³, which follows from the expression below (12). In units of $2\pi/a$ the cutoff squared is $2.25\cdot3=6.75$, which admits eight vectors with $G^2=3$ and six with $G^2=4$. All terms have one sign, so the maximum is at an atom, where every cosine is 1. With $G_{\min}^2=1.6392$ bohr⁻² and $|A|/V=0.032135$ e/bohr,

$$0.032135\left[8\cdot1.6392\left(\tfrac59\right)^8+6\cdot\tfrac43\cdot1.6392\left(\tfrac{11}{27}\right)^8\right]=0.032135\,[0.11900+0.00995]=4.144\times10^{-3}.$$

For $q_c=G_{\min}$ the lattice sum of $\delta v$ is predicted to be $4\pi A/V=-4\pi\cdot0.032135=-0.40382$ Ha/e. The program asserts this value at each of the four points and prints $-0.403816$ Ha/e. The mean potential of the second crystal is zero within the numerical error; the printed remainder of $3.1\times10^{-10}$ Ha/e is about $10^{-9}$ of either term. At the octahedral site $a(\tfrac12,0,0)$ and the tetrahedral site $a(\tfrac14,\tfrac14,\tfrac14)$:

| | free atoms, Ha/e | second units, Ha/e |
|---|---|---|
| octahedral | 0.104116 | $-0.299700$ |
| tetrahedral | 0.148523 | $-0.255293$ |
| difference | $-0.044407$ | $-0.044407$ |

For free atoms both values are positive, as (2) requires: outside the nucleus $\rho_u<0$ and the bracket is negative, so every term $v$ is positive. The second units change the sign of both site potentials and leave their difference alone. The six digits serve the comparison of the two columns in one basis; near the Hartree–Fock basis limit the free-atom values move by 1 to $2\times10^{-4}$ Ha/e, to 0.1043 and 0.1486, and the difference to $-0.0443$.

**Surface.** For (001) planes, $c=a/2$ and $S=a^2/2$. The program builds a thick symmetric slab, in which the two surface layers are separated up to negligible tails, asserts that $\sigma(z)$ vanishes near the middle, and integrates $z\sigma$ from the middle outwards. It finds $p=0.032135$ e/bohr, equal to $-A/V=4.9337/153.5312$ from (14), and $-4\pi p=-0.403816$ Ha/e, the full shift of about $-11$ V.

## 9. Points for implementation

1. Every reported absolute potential or one-electron level needs its $\mathbf G=0$ convention. A real-space sum of neutral-unit potentials carries the mean (1); a reciprocal-space solver that drops $\mathbf G=0$ carries zero. To convert the first to the second, add $(2\pi/3V_{\rm cell})\sum_\alpha M_{2,\alpha}$ to $\phi$, or subtract it from the electron's potential energy.

2. Code that evaluates $4\pi\tilde\rho_u(q)/q^2$ from form factors should set the $q=0$ entry from $M_2$ or to zero by an explicit branch. Subtracting the electronic form factor from the nuclear charge cancels two numbers that agree to order $q^2$, and any normalisation error of the grid is then divided by $q^2$. At small $q$, form $1-j_0(qr)$ under the integral as in section 3, and for small $x=qr$ evaluate it from the series $x^2/6-x^4/120+\dots$, because the subtraction $1-\sin x/x$ suffers the same cancellation in floating point.

3. Neutrality has to hold on the grid actually used. A residual charge $Q_0$ per unit enters (16) as $Q_0U(0)/V\propto L^2$, so it grows with the summation radius. The weight $r^2$ makes $M_2$ sensitive to the tail of the density, and a radial cutoff must be converged on $M_2$, not on the charge alone.

4. The constant $-\pi\sum_iZ_i/(\eta^2V)$ in (7) is required for charged cells, and independence of $\eta$ is a direct test for it. A constant shift $\phi_0$ of the potential changes the energy of a set of charges in that potential by $\phi_0$ times their net charge, so it drops out for a neutral set and not for a charged one.

5. Two supercells computed with zero mean do not in general share a zero. If the second differs from the first by a neutral, dipole-free, localized charge with isotropic $Q_{ij}$ and moment $\Delta M_2$, then far from it the second potential is offset by $+(2\pi/3V_{\rm cell})\Delta M_2$, as for the ion models in section 4. The offset falls as the inverse cell volume.

6. For real-space cluster sums over non-spherical units, compute $Q_0$, $\mathbf P$ and the traceless part of $Q_{ij}$ first. Equation (1) applies for arbitrary shape only if all three vanish; if only the last survives, (17) applies with the $N_{ij}$ of the cluster.

The program that performs the tests cited above, and its output, follow this text.

## Table of computed values

```
H atom M2 = -3.000000 e bohr^2
H atom int v d3r = 6.283185 Ha/e bohr^3
H atom q->0 of 4pi rho(q)/q^2 = 6.283185 Ha/e bohr^3
Mg RHF/cc-pVTZ energy = -199.613347 Ha
Mg M2 = -29.6021 e bohr^2
fcc a = 8.50 bohr
V = 153.5312 bohr^3
mean phi, formula = 0.403816 Ha/e
mean phi, lattice sum over WS cell = 0.403816 Ha/e
mean phi = 10.988 V
qc = |Gmin| = 1.280329 1/bohr
A = -4.9337 e bohr^2
delta M2 by quadrature = 29.6021 e bohr^2
delta rho(0) of one unit = -1.9366e-03 e/bohr^3
max |lattice sum delta rho| = 2.5e-11 e/bohr^3
same with qc = 1.5 Gmin = 4.144e-03 e/bohr^3
lattice sum delta v (constant) = -0.403816 Ha/e
|mean phi|, second units = 3.1e-10 Ha/e
phi(oct), atoms = 0.104116 Ha/e
phi(oct), second units = -0.299700 Ha/e
phi(tet), atoms = 0.148523 Ha/e
phi(tet), second units = -0.255293 Ha/e
phi(oct)-phi(tet), atoms = -0.044407 Ha/e
phi(oct)-phi(tet), second units = -0.044407 Ha/e
slab surface dipole p = 0.032135 e/bohr
-4 pi p = -0.403816 Ha/e
sc a = 8.0 bohr
probe point = [1.6, 0.8, 2.4] bohr
charged cell eta=0.3125 1/bohr: raw 0.076958, zero-mean 0.014126 Ha/e
charged cell eta=0.5000 1/bohr: raw 0.038670, zero-mean 0.014126 Ha/e
CsCl type cation unit: M2 -48.0 e bohr^2, formula 0.19635, cube 0.19635 Ha/e
CsCl type anion unit: M2 48.0 e bohr^2, formula -0.19635, cube -0.19635 Ha/e
cation unit, 1x1x3 box = 0.19635 Ha/e
pi/(2a) = 5.343 V
linear unit d = 2.0 bohr
linear unit Qzz = -8.0 e bohr^2
box 1x1x1: Nzz 0.33333, formula 0.03272, cluster 0.03272 Ha/e
box 1x1x3: Nzz 0.06377, formula 0.00626, cluster 0.00626 Ha/e
box 3x3x1: Nzz 0.71287, formula 0.06999, cluster 0.06999 Ha/e
```
